# Nonadiabatic Polaron Hopping with Phonons Near One Energy: test program

```python
# Result under test: nonadiabatic hop between two sites of equal energy,
#   k = J^2/(hbar^2 w) sqrt(2 pi sinh(x/2)/S) exp(-S tanh(x/4)),
# with x = hbar w/kT, S = lambda/(hbar w), lambda = reorganization energy,
# J = electronic coupling, valid for z = S/sinh(x/2) >> 1 and a phonon band
# wide enough to suppress recurrences. High T must give the Marcus rate.
# Energies are in eV, rates in 1/s; quadrature times are in hbar/eV.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

KB = const.k / const.e
HBAR = const.hbar / const.e
HW, LAM, J = 0.050, 1.0, 0.005
HOP_NM = 0.5
S = LAM / HW
T0 = 300.0
KT0 = KB * T0


def saddle_rate(energies, lambdas, T):
    e, lam = np.atleast_1d(energies), np.atleast_1d(lambdas)
    s = lam / e
    curvature = np.sum(s * e**2 / np.sinh(e / (2 * KB * T)))
    exponent = np.sum(s * np.tanh(e / (4 * KB * T)))
    return J**2 / HBAR * np.sqrt(2 * np.pi / curvature) * np.exp(-exponent)


def marcus_rate(T, coupling=J):
    kt = KB * T
    return (coupling**2 / HBAR * np.sqrt(np.pi / (LAM * kt))
            * np.exp(-LAM / (4 * kt)))


# Displaced oscillator, diagonalized in the phonon basis of the first site
NB = 260
number = np.arange(NB)
ladder = np.diag(np.sqrt(number[1:]), 1)
H2 = np.diag(number + S) - np.sqrt(S) * (ladder + ladder.T)
levels2, V = np.linalg.eigh(H2)
NMAX = 80
assert np.max(abs(levels2[:NMAX] - number[:NMAX])) < 1e-8


def occupation(T, size=NMAX):
    x = HW / (KB * T)
    return -np.expm1(-x) * np.exp(-x * np.arange(size))


def fc_sum(T, gained=0):
    """Thermal sum of |<n|n+gained>|^2 between the two sites."""
    p = occupation(T)
    return sum(p[n] * V[n, n + gained]**2
               for n in range(max(0, -gained), NMAX - 1))


def period_rate(T):
    return 2 * np.pi * J**2 / (HBAR * HW) * fc_sum(T)


# Correlation function: matrix trace against the closed form
theta = 0.4
x0 = HW / KT0
coth0 = 1 / np.tanh(x0 / 2)
p0 = occupation(T0)
trace = np.sum(p0 * np.exp(1j * number[:NMAX] * theta)
               * (V[:NMAX]**2 @ np.exp(-1j * levels2 * theta)))
closed = np.exp(-S * (coth0 * (1 - np.cos(theta)) + 1j * np.sin(theta)))
assert abs(trace - closed) < 1e-8

# Exact two-site dynamics with one mode and very weak coupling (unit: hbar w)
ND, weak = 220, 1e-4
Hfull = np.zeros((2 * ND, 2 * ND))
Hfull[:ND, :ND] = np.diag(np.arange(ND))
Hfull[ND:, ND:] = H2[:ND, :ND]
Hfull[:ND, ND:] = Hfull[ND:, :ND] = weak * np.eye(ND)
Efull, Ufull = np.linalg.eigh(Hfull)


def population_flow(time):
    """d(population of second site)/dt from the exact state."""
    A = (Ufull * np.exp(-1j * Efull * time)) @ Ufull[:ND].T
    coherence = np.sum(A[ND:] * A[:ND].conj(), axis=0)
    return -2 * weak * np.sum(occupation(T0, ND) * coherence).imag


flow1 = population_flow(np.pi)
flow3 = population_flow(3 * np.pi)
expected_flow = 2 * np.pi * weak**2 * fc_sum(T0)
assert abs(flow1 / expected_flow - 1) < 2e-3
assert abs(flow3 / flow1 - 3) < 1e-2


# Golden rule for a phonon band with Gaussian spread, lambda held fixed
def phonon_band(centres, width):
    u, w = np.polynomial.legendre.leggauss(160)
    g = w * np.exp(-8 * u**2)
    g /= g.sum()
    energies = np.concatenate([c + 4 * width * u for c in centres])
    lambdas = np.concatenate([LAM * g / len(centres) for c in centres])
    return energies, lambdas


def golden_rate(band, width, T, shifted):
    e, lam = band
    s = lam / e
    half = e / (2 * KB * T)
    s_coth = s / np.tanh(half)
    dt = 0.5
    t = np.arange(0, 8 / width, dt)
    phase = np.outer(t, e)
    elastic = np.exp(-s_coth.sum())
    if shifted:
        f = np.exp(np.cos(phase) @ (s / np.sinh(half)) - s_coth.sum())
    else:
        f = np.exp(-(1 - np.cos(phase)) @ s_coth
                   - 1j * (np.sin(phase) @ s)).real
    f = f - elastic
    return J**2 / HBAR * dt * (f[0] + 2 * f[1:].sum())


k_saddle = saddle_rate(HW, LAM, T0)
widths = [0.001, 0.0025, 0.005, 0.010]
width_ratio = []
for width in widths:
    band = phonon_band([HW], width)
    k_real = golden_rate(band, width, T0, shifted=False)
    k_shift = golden_rate(band, width, T0, shifted=True)
    assert abs(k_real / k_shift - 1) < 1e-5
    width_ratio.append(k_real / k_saddle)
assert width_ratio[0] > 3 and abs(width_ratio[-1] - 1) < 0.10
assert abs(k_real / saddle_rate(*band, T0) - 1) < 0.02

two_band = phonon_band([0.025, 0.075], 0.005)
k_two = golden_rate(two_band, 0.005, T0, shifted=False)
assert abs(k_two / saddle_rate(*two_band, T0) - 1) < 0.02

# Saddle against Franck-Condon sums over temperature
temperatures = [150, 200, 300, 400, 600, 1000]
rows = []
for T in temperatures:
    x = HW / (KB * T)
    z = S / np.sinh(x / 2)
    ks, kp, km = saddle_rate(HW, LAM, T), period_rate(T), marcus_rate(T)
    assert abs(kp / ks - 1 - 1 / (8 * z)) < 0.15 / z**2
    rows.append((T, x, z, S * np.tanh(x / 4), LAM / (4 * KB * T), ks, kp, km))
xh = HW / (KB * 1000)
enhancement = xh**2 / 48 * (1 + LAM / (4 * KB * 1000))
log_ratio = np.log(period_rate(1000) / marcus_rate(1000))
assert abs(log_ratio - enhancement) < 0.003

# Arrhenius slope: derivative of the Franck-Condon sum against the formula
beta, db = 1 / KT0, 0.01
slope = -(np.log(fc_sum(1 / (KB * (beta + db))))
          - np.log(fc_sum(1 / (KB * (beta - db))))) / (2 * db)
slope_formula = LAM / 4 / np.cosh(x0 / 4)**2 - HW / 4 * coth0
assert abs(slope - slope_formula) < 0.001

# Low temperature: subtract the elastic part that many modes would give.
# With the single mode used here, every term of the one-period sum is elastic.
TL = 50.0
xl = HW / (KB * TL)
zl = S / np.sinh(xl / 2)
sum_l = fc_sum(TL)
inelastic = sum_l - np.exp(-S / np.tanh(xl / 2))
saddle_l = saddle_rate(HW, LAM, TL)
failure = saddle_l / (2 * np.pi * J**2 / (HBAR * HW) * inelastic)
assert failure > 10
T_limit = HW / (2 * KB * np.arcsinh(S))


# Classical crossing with Landau-Zener probability, all orders in coupling
def landau_zener_rate(coupling):
    g = 2 * np.pi * coupling**2 / (HW * np.sqrt(4 * LAM * KT0))

    def integrand(u):
        P = -np.expm1(-g / u)
        return 2 * u * np.exp(-u * u) * 2 * P / (1 + P)

    parts = [quad(integrand, a, b, epsabs=0, epsrel=1e-8, limit=200)[0]
             for a, b in ((0, g), (g, 7))]
    return HW / (2 * np.pi * HBAR) * np.exp(-LAM / (4 * KT0)) * sum(parts)


assert abs(landau_zener_rate(1e-4) / marcus_rate(T0, 1e-4) - 1) < 1e-3
lz_ratio = {c: landau_zener_rate(c) / marcus_rate(T0, c) for c in (J, 0.020)}

# Unequal site energies, differing by one phonon energy
uphill = fc_sum(T0, -1) / fc_sum(T0)
downhill = fc_sum(T0, 1) / fc_sum(T0)
assert abs(uphill / downhill / np.exp(-x0) - 1) < 1e-6

mobility = (HOP_NM * 1e-7)**2 * k_saddle / KT0
field_drop = 1e8 * HOP_NM * 1e-9
u_field = field_drop / (2 * KT0)

print(f"phonon energy = {HW*1e3:.1f} meV; reorganization = {LAM:.2f} eV")
print(f"coupling J = {J*1e3:.1f} meV; hop length = {HOP_NM:.2f} nm")
print(f"S = {S:.2f} (dimensionless); kT at 300 K = {KT0*1e3:.3f} meV")
print("Columns: T(K), x, z, S tanh(x/4), lambda/4kT,")
print("  then rates in 1/s: saddle, one-period, Marcus")
for r in rows:
    print(f"{r[0]:5d} {r[1]:.4f} {r[2]:.3f} {r[3]:.4f} {r[4]:.4f}"
          f" {r[5]:.4e} {r[6]:.4e} {r[7]:.4e}")
print(f"300 K saddle/Marcus rate = {k_saddle/marcus_rate(T0):.4f}")
print(f"300 K one-period/saddle = {period_rate(T0)/k_saddle:.5f}")
print(f"300 K kT*S*tanh(x/4) = {KT0*S*np.tanh(x0/4)*1e3:.2f} meV")
print(f"Marcus barrier lambda/4 = {LAM/4*1e3:.2f} meV")
print(f"300 K Arrhenius slope, formula = {slope_formula*1e3:.2f} meV")
print(f"300 K Arrhenius slope, exact sum = {slope*1e3:.2f} meV")
print(f"300 K Marcus slope = {(LAM/4-KT0/2)*1e3:.2f} meV")
print(f"1000 K ln(one-period/Marcus) = {log_ratio:.5f}")
print(f"1000 K leading enhancement law = {enhancement:.5f}")
print(f"exact flow / one-period rate, half period = {flow1/expected_flow:.6f}")
print(f"exact flow after recurrence / before = {flow3/flow1:.5f}")
print("300 K golden rule with phonon width / one-energy saddle:")
for width, ratio in zip(widths, width_ratio):
    print(f"  standard width {width*1e3:.1f} meV: ratio {ratio:.4f}")
print(f"temperature where z = 1: {T_limit:.1f} K")
print(f"50 K: z = {zl:.4f}; saddle rate = {saddle_l:.3e} 1/s")
print(f"50 K one-period rate, nothing subtracted = {period_rate(TL):.3e} 1/s")
print(f"50 K saddle / (one-period - many-mode elastic) = {failure:.1f}")
print(f"300 K mobility, cubic array = {mobility:.3e} cm2/Vs")
for c, ratio in lz_ratio.items():
    print(f"Landau-Zener/Marcus rate at J = {c*1e3:.0f} meV: {ratio:.4f}")
print(f"barrier lowered by full J: factor {np.exp(J/KT0):.4f}")
print(f"site higher by 50 meV: rate factor {uphill:.4f}")
print(f"site lower by 50 meV: rate factor {downhill:.4f}")
print(f"energy drop per hop at 1 MV/cm = {field_drop*1e3:.1f} meV")
print(f"mobility factor sinh(u)/u at 1 MV/cm = {np.sinh(u_field)/u_field:.4f}")
print(f"phonons at 25 and 75 meV / one-energy saddle = {k_two/k_saddle:.4f}")
print("every check passed")
```

Printed output:

```
phonon energy = 50.0 meV; reorganization = 1.00 eV
coupling J = 5.0 meV; hop length = 0.50 nm
S = 20.00 (dimensionless); kT at 300 K = 25.852 meV
Columns: T(K), x, z, S tanh(x/4), lambda/4kT,
  then rates in 1/s: saddle, one-period, Marcus
  150 3.8682 5.906 14.9480 19.3409 2.5247e+05 2.5845e+05 2.3593e+03
  200 2.9011 9.923 12.4034 14.5056 2.4811e+06 2.5143e+06 2.5717e+05
  300 1.9341 17.778 8.9812 9.6704 5.6790e+07 5.7202e+07 2.6429e+07
  400 1.4506 25.298 6.9508 7.2528 3.6263e+08 3.6447e+08 2.5679e+08
  600 0.9670 39.794 4.7432 4.8352 2.6294e+09 2.6378e+09 2.3522e+09
 1000 0.5802 67.981 2.8810 2.9011 1.2951e+10 1.2975e+10 1.2604e+10
300 K saddle/Marcus rate = 2.1487
300 K one-period/saddle = 1.00727
300 K kT*S*tanh(x/4) = 232.18 meV
Marcus barrier lambda/4 = 250.00 meV
300 K Arrhenius slope, formula = 182.86 meV
300 K Arrhenius slope, exact sum = 182.61 meV
300 K Marcus slope = 237.07 meV
1000 K ln(one-period/Marcus) = 0.02902
1000 K leading enhancement law = 0.02736
exact flow / one-period rate, half period = 1.000000
exact flow after recurrence / before = 3.00000
300 K golden rule with phonon width / one-energy saddle:
  standard width 1.0 meV: ratio 4.9474
  standard width 2.5 meV: ratio 1.9620
  standard width 5.0 meV: ratio 1.0819
  standard width 10.0 meV: ratio 1.0260
temperature where z = 1: 78.6 K
50 K: z = 0.1208; saddle rate = 1.274e+04 1/s
50 K one-period rate, nothing subtracted = 9.870e+03 1/s
50 K saddle / (one-period - many-mode elastic) = 354.5
300 K mobility, cubic array = 5.492e-06 cm2/Vs
Landau-Zener/Marcus rate at J = 5 meV: 0.9340
Landau-Zener/Marcus rate at J = 20 meV: 0.6039
barrier lowered by full J: factor 1.2134
site higher by 50 meV: rate factor 0.3694
site lower by 50 meV: rate factor 2.5551
energy drop per hop at 1 MV/cm = 50.0 meV
mobility factor sinh(u)/u at 1 MV/cm = 1.1633
phonons at 25 and 75 meV / one-energy saddle = 1.1357
every check passed
```
